# Why tetrahedral muonium is isotropic and bond-centred muonium strongly axial: test program

```python
# Result under test: muonium at a tetrahedral (T) site has a large isotropic
# hyperfine coupling; at a bond centre (BC) the unpaired orbital has a node at
# the muon, leaving a small negative contact term and an axial dipolar term.
# A_iso: contact coupling; T_ij: traceless dipolar coupling; P: dipolar constant;
# R: muon-host distance; t: hopping; delta: level offset; U: on-site repulsion;
# w: muon weight of the unpaired orbital; rho_mu: spin population of muon 1s.
import numpy as np
from math import factorial
from scipy import constants as sc
from scipy.special import gammainc
from pyscf import gto, dft

pc = sc.physical_constants
a0 = pc['Bohr radius'][0]
a0_nm = a0 * 1e9
g_e = abs(pc['electron g factor'][0])
mu_B = pc['Bohr magneton'][0]
mu_muon = abs(pc['muon mag. mom.'][0])
m_muon = pc['muon mass'][0]
P_SI = sc.mu_0 / (4*np.pi) * g_e * mu_B * 2*mu_muon / sc.h
P = P_SI / a0**3 / 1e6                       # MHz times bohr cubed
reduced = (1 + sc.m_e/m_muon)**-3
A_vac = 8*np.pi/3 * P * reduced / np.pi      # MHz

# ---------- tetrahedral molecular-orbital model ----------
R_T_nm, delta_T, t_T = 0.245, 2.0, 1.0
R_T = R_T_nm / a0_nm
H_T = np.diag([0.0] + [-delta_T]*4)
H_T[0, 1:] = H_T[1:, 0] = -t_T
levels_T, orbitals_T = np.linalg.eigh(H_T)
w_T = orbitals_T[0, 4]**2
w_formula = 0.5*(1 + delta_T/np.sqrt(delta_T**2 + 16*t_T**2))
assert abs(w_T - w_formula) < 1e-12
assert np.ptp(orbitals_T[1:, 4]) < 1e-10
host_spin = orbitals_T[1:, 4]**2
directions = np.array([[1, 1, 1], [1, -1, -1],
                       [-1, 1, -1], [-1, -1, 1]])/np.sqrt(3)


def point_tensor(displacement):
    total = np.zeros((3, 3))
    for n, q in zip(directions, host_spin):
        d = R_T*n - displacement
        r = np.linalg.norm(d)
        total += P*q*(3*np.outer(d, d) - r*r*np.eye(3))/r**5
    return total


assert np.abs(point_tensor(np.zeros(3))).max() < 1e-9
u_small = 1e-4*R_T
T_xy = point_tensor(np.array([0, 0, u_small]))[0, 1]
T_xy_formula = 5*(1-w_formula)*P*u_small/(np.sqrt(3)*R_T**4)
assert abs(T_xy/T_xy_formula - 1) < 1e-4


def zero_point_nm(quantum_eV):
    omega = quantum_eV*sc.e/sc.hbar
    return np.sqrt(sc.hbar/(2*m_muon*omega))*1e9


quantum_T, quantum_BC = 0.2, 0.5
u_T = zero_point_nm(quantum_T)
T_frozen = np.abs(np.linalg.eigvalsh(
    point_tensor(np.array([0, 0, u_T/a0_nm])))).max()

# ---------- bond-centre three-electron model ----------
R_BC_nm, delta, t, U_host, U_mu = 0.170, 2.0, 3.0, 2.0, 2.0
R_BC = R_BC_nm/a0_nm
D = np.sqrt(delta**2 + 8*t**2)


def bond_matrix(asymmetry=0.0):
    return np.array([[asymmetry, -t, 0], [-t, -delta, -t],
                     [0, -t, -asymmetry]])


annihilate = []
for mode in range(6):
    op = np.eye(1)
    for k in range(6):
        factor = (np.diag([1., -1.]) if k < mode else
                  np.array([[0., 1.], [0., 0.]]) if k == mode else np.eye(2))
        op = np.kron(op, factor)
    annihilate.append(op)
number = [c.T @ c for c in annihilate]
n_up = np.diag(sum(number[:3]))
n_down = np.diag(sum(number[3:]))
sector = np.where((np.abs(n_up-2) < 1e-9) & (np.abs(n_down-1) < 1e-9))[0]


def exact_spins(u_host, u_mu):
    one = bond_matrix()
    H = np.zeros((64, 64))
    for shift in (0, 3):
        for i in range(3):
            for j in range(3):
                H += one[i, j]*annihilate[i+shift].T @ annihilate[j+shift]
    for i, u in enumerate((u_host, u_mu, u_host)):
        H += u*(number[i]-np.eye(64)/2) @ (number[i+3]-np.eye(64)/2)
    vec = np.linalg.eigh(H[np.ix_(sector, sector)])[1][:, 0]
    return np.array([vec**2 @ np.diag(number[i]-number[i+3])[sector]
                     for i in range(3)])


assert abs(exact_spins(0, 0)[1]) < 1e-11
slope_formula = -2*t**2/D**3
for u_mu_test in (0.0, 3e-3):
    slope = exact_spins(1e-3, u_mu_test)[1]/1e-3
    assert abs(slope/slope_formula - 1) < 3e-3
rho_first = slope_formula*U_host
spins_BC = exact_spins(U_host, U_mu)
rho_mu = spins_BC[1]
assert rho_mu < 0 and abs(spins_BC.sum()-1) < 1e-10
A_BC = rho_mu*A_vac
levels_BC, orbitals_BC = np.linalg.eigh(bond_matrix())
assert abs(orbitals_BC[1, 1]) < 1e-12
eta = 0.3
node_leak = np.linalg.eigh(bond_matrix(eta))[1][1, 1]**2
assert abs(node_leak/(eta**2/(2*t**2)) - 1) < 0.03

# ---------- dipolar integrals of extended host orbitals ----------
zeta = 1.6
norm2 = (2*zeta)**9/factorial(8)
x_r, weight_r = np.polynomial.legendre.leggauss(300)
r = 12.5*(x_r+1)[:, None]
weight_r = 12.5*weight_r[:, None]
cosine, weight_c = np.polynomial.legendre.leggauss(120)
cosine, weight_c = cosine[None, :], weight_c[None, :]
volume = 2*np.pi*r**2*weight_r*weight_c


def dipole_average(density):
    angular = np.sum(density*(3*cosine**2-1)*weight_c, axis=1)
    return 2*np.pi*np.sum(angular*weight_r[:, 0]/r[:, 0])


def host_distance(side):
    return np.sqrt(r**2 + R_BC**2 - 2*side*r*cosine*R_BC)


def hybrid(side):
    d = host_distance(side)
    toward_muon = (R_BC-side*r*cosine)/d
    radial = np.sqrt(norm2)*d**3*np.exp(-zeta*d)
    return radial*(0.5+1.5*toward_muon)/np.sqrt(4*np.pi)


d_host = host_distance(1)
round_density = norm2*d_host**6*np.exp(-2*zeta*d_host)/(4*np.pi)
density_at_muon = norm2*R_BC**6*np.exp(-2*zeta*R_BC)/(4*np.pi)
enclosed = gammainc(9, 2*zeta*R_BC)
round_formula = 2*enclosed/R_BC**3 - 8*np.pi*density_at_muon/3
round_numeric = dipole_average(round_density)
assert abs(round_numeric-round_formula) < 1e-5*2/R_BC**3
odd = hybrid(1)-hybrid(-1)
odd_norm = np.sum(odd**2*volume)
T_point = 2*P/R_BC**3
T_round = P*round_formula
T_hybrid = P*dipole_average(odd**2/odd_norm)
assert T_hybrid > 0
A_parallel = A_BC+T_hybrid
A_perp = A_BC-T_hybrid/2
x_zp = zero_point_nm(quantum_BC)/R_BC_nm
axial_change = 100*(0.5*((1-x_zp)**-3+(1+x_zp)**-3)-1)

# ---------- independent unrestricted PBE0 clusters ----------
GeH_nm = 0.153


def run_cluster(atoms):
    basis = {'H1': 'cc-pvtz'}
    labels = {label for label, _ in atoms}
    if 'H2' in labels:
        basis['H2'] = '6-31g'
    ecp = {}
    if 'Ge' in labels:
        basis['Ge'] = 'lanl2dz'
        ecp = {'Ge': 'lanl2dz'}
    mol = gto.M(atom=atoms, basis=basis, ecp=ecp, spin=1,
                unit='Angstrom', verbose=0)
    mf = dft.UKS(mol)
    mf.xc = 'pbe0'
    mf.grids.level = 1
    mf.conv_tol = 1e-8
    mf.kernel()
    assert mf.converged
    dm = mf.make_rdm1()
    spin_dm = dm[0]-dm[1]
    ao = mol.eval_gto('GTOval_sph', np.zeros((1, 3)))[0]
    contact = ao @ spin_dm @ ao
    somo = mf.mo_coeff[0][:, mol.nelec[0]-1]
    return mol, spin_dm, contact, (ao @ somo)**2


def potential_hessian(mol, spin_dm):
    step = 0.005

    def potential(c):
        with mol.with_rinv_origin(c):
            return np.sum(mol.intor('int1e_rinv')*spin_dm)
    e = np.eye(3)*step
    center = potential(np.zeros(3))
    hess = np.zeros((3, 3))
    for i in range(3):
        hess[i, i] = (potential(e[i])+potential(-e[i])-2*center)/step**2
        for j in range(i):
            hess[i, j] = hess[j, i] = (
                potential(e[i]+e[j])+potential(-e[i]-e[j])
                - potential(e[i]-e[j])-potential(e[j]-e[i]))/(4*step**2)
    return hess


free_contact = run_cluster([('H1', (0., 0., 0.))])[2]
bc_atoms = [('H1', (0., 0., 0.))]
for side in (1, -1):
    ge = np.array([0, 0, side*10*R_BC_nm])
    bc_atoms.append(('Ge', tuple(ge)))
    for k in range(3):
        phi = 2*np.pi*k/3 + (np.pi if side < 0 else 0)
        bond = np.array([np.sqrt(8)/3*np.cos(phi),
                         np.sqrt(8)/3*np.sin(phi), side/3])
        bc_atoms.append(('H2', tuple(ge+10*GeH_nm*bond)))
t_atoms = [('H1', (0., 0., 0.))]
for i, n in enumerate(directions):
    ge = 10*R_T_nm*n
    t_atoms.append(('Ge', tuple(ge)))
    for j, other in enumerate(directions):
        bond = n if i == j else -other
        # The four bonds are the outward one and three tetrahedral partners.
        if i != j:
            assert abs(n @ bond - 1/3) < 1e-12
            bond = other
        t_atoms.append(('H2', tuple(ge+10*GeH_nm*bond)))

mol_bc, dm_bc, contact_bc, somo_bc = run_cluster(bc_atoms)
hess_bc = potential_hessian(mol_bc, dm_bc)
tensor_bc = P*(hess_bc-np.eye(3)*np.trace(hess_bc)/3)
A_bc_dft = A_vac*contact_bc/free_contact
mol_t, dm_t, contact_t, somo_t = run_cluster(t_atoms)
hess_t = potential_hessian(mol_t, dm_t)
tensor_t = P*(hess_t-np.eye(3)*np.trace(hess_t)/3)
A_t_dft = A_vac*contact_t/free_contact
aniso_t_dft = np.abs(np.linalg.eigvalsh(tensor_t)).max()
assert abs(np.trace(hess_t)/(-4*np.pi*contact_t)-1) < 0.01
assert A_t_dft > 0 and aniso_t_dft < 2e-3*A_t_dft
assert A_bc_dft < 0 and abs(A_bc_dft) < 0.2*A_t_dft
assert somo_bc/free_contact < 1e-4
assert tensor_bc[2, 2] > 0
assert abs(tensor_bc[0, 0]-tensor_bc[1, 1]) < 0.02*tensor_bc[2, 2]


def show(label, value, unit='', digits=3):
    print(f'{label}: {value:.{digits}f} {unit}'.rstrip())


show('Vacuum muonium contact coupling', A_vac, 'MHz', 1)
show('Dipolar constant P', P*a0_nm**3, 'MHz nm^3', 5)
show('T input host distance', R_T_nm, 'nm')
show('T input level offset', delta_T, 'eV')
show('T input hopping', t_T, 'eV')
show('T muon weight', w_T)
show('T spin per host', host_spin[0], '', 4)
show('T model contact coupling', w_T*A_vac, 'MHz', 1)
show('T rough vibration quantum', quantum_T, 'eV')
show('T zero-point rms displacement', u_T, 'nm', 4)
show('T frozen-displacement largest dipolar value', T_frozen, 'MHz', 2)
show('BC input host distance', R_BC_nm, 'nm')
show('BC input muon level below hybrids', delta, 'eV')
show('BC input hopping', t, 'eV')
show('BC input host repulsion', U_host, 'eV')
show('BC input muon repulsion', U_mu, 'eV')
show('BC square-root energy D', D, 'eV')
show('BC bonding level', levels_BC[0], 'eV')
show('BC antibonding level', levels_BC[2], 'eV')
show('BC first-order muon spin', rho_first, '', 5)
show('BC exact-model muon spin', rho_mu, '', 5)
show('BC exact-model spin per host', spins_BC[0], '', 5)
show('BC model contact coupling', A_BC, 'MHz', 1)
show('Slater exponent (n=4)', zeta, 'inverse bohr')
show('Round-cloud fraction within R', enclosed)
show('BC point-spin T_zz', T_point, 'MHz', 1)
show('BC round-cloud T_zz', T_round, 'MHz', 1)
show('BC odd-hybrid T_zz', T_hybrid, 'MHz', 1)
show('BC model A_parallel', A_parallel, 'MHz', 1)
show('BC model A_perp', A_perp, 'MHz', 1)
show('BC model A_parallel with point spins', A_BC+T_point, 'MHz', 1)
show('BC model A_perp with point spins', A_BC-T_point/2, 'MHz', 1)
show('BC host asymmetry eta', eta, 'eV')
show('BC asymmetry muon weight without repulsion', node_leak, '', 5)
show('BC asymmetry unpaired-orbital contact without repulsion', node_leak*A_vac, 'MHz', 1)
show('BC rough axial vibration quantum', quantum_BC, 'eV')
show('BC axial zero-point rms displacement', x_zp*R_BC_nm, 'nm', 4)
show('BC point-dipole change at +/- rms for equal host spins', axial_change, '%', 1)
show('Thermal energy at 20 K', sc.k*20/sc.e*1000, 'meV')
show('Cluster Ge-H distance', GeH_nm, 'nm')
show('PBE0 T cluster contact fraction', contact_t/free_contact, '', 4)
show('PBE0 T cluster contact coupling', A_t_dft, 'MHz', 1)
show('PBE0 T cluster largest dipolar value', aniso_t_dft, 'MHz', 4)
show('PBE0 BC cluster contact fraction', contact_bc/free_contact, '', 5)
print(f'PBE0 BC unpaired-orbital contact: {somo_bc/free_contact:.2e}')
show('PBE0 BC cluster contact coupling', A_bc_dft, 'MHz', 1)
show('PBE0 BC cluster T_zz', tensor_bc[2, 2], 'MHz', 1)
show('PBE0 BC cluster A_parallel', A_bc_dft+tensor_bc[2, 2], 'MHz', 1)
show('PBE0 BC cluster A_perp', A_bc_dft-tensor_bc[2, 2]/2, 'MHz', 1)
print('tests ok')
```

It prints:

```
Vacuum muonium contact coupling: 4464.2 MHz
Dipolar constant P: 0.25169 MHz nm^3
T input host distance: 0.245 nm
T input level offset: 2.000 eV
T input hopping: 1.000 eV
T muon weight: 0.724
T spin per host: 0.0691
T model contact coupling: 3230.3 MHz
T rough vibration quantum: 0.200 eV
T zero-point rms displacement: 0.0304 nm
T frozen-displacement largest dipolar value: 1.86 MHz
BC input host distance: 0.170 nm
BC input muon level below hybrids: 2.000 eV
BC input hopping: 3.000 eV
BC input host repulsion: 2.000 eV
BC input muon repulsion: 2.000 eV
BC square-root energy D: 8.718 eV
BC bonding level: -5.359 eV
BC antibonding level: 3.359 eV
BC first-order muon spin: -0.05434
BC exact-model muon spin: -0.05462
BC exact-model spin per host: 0.52731
BC model contact coupling: -243.8 MHz
Slater exponent (n=4): 1.600 inverse bohr
Round-cloud fraction within R: 0.698
BC point-spin T_zz: 102.5 MHz
BC round-cloud T_zz: 34.2 MHz
BC odd-hybrid T_zz: 136.7 MHz
BC model A_parallel: -107.1 MHz
BC model A_perp: -312.2 MHz
BC model A_parallel with point spins: -141.4 MHz
BC model A_perp with point spins: -295.1 MHz
BC host asymmetry eta: 0.300 eV
BC asymmetry muon weight without repulsion: 0.00496
BC asymmetry unpaired-orbital contact without repulsion: 22.1 MHz
BC rough axial vibration quantum: 0.500 eV
BC axial zero-point rms displacement: 0.0192 nm
BC point-dipole change at +/- rms for equal host spins: 7.9 %
Thermal energy at 20 K: 1.723 meV
Cluster Ge-H distance: 0.153 nm
PBE0 T cluster contact fraction: 0.9235
PBE0 T cluster contact coupling: 4122.8 MHz
PBE0 T cluster largest dipolar value: 0.0000 MHz
PBE0 BC cluster contact fraction: -0.08473
PBE0 BC unpaired-orbital contact: 1.19e-28
PBE0 BC cluster contact coupling: -378.3 MHz
PBE0 BC cluster T_zz: 198.0 MHz
PBE0 BC cluster A_parallel: -180.2 MHz
PBE0 BC cluster A_perp: -477.3 MHz
tests ok
```
